# Why substitutional carbon suppresses transient enhanced diffusion of boron

## Definitions and conventions

Depth $x$ is measured from the surface at $x=0$ into a deep crystal. An implant leaves defects that release a total areal dose $Q$ of self-interstitials at depth $x_s$. The concentration of free interstitials is $I=I^*+i$, where $I^*$ is the equilibrium value and $i$ the excess. Substitutional carbon has uniform concentration $S$. It reacts with interstitials in two ways:

$$I+C_s\rightleftharpoons C_i,\qquad C_i+C_s\rightarrow\text{pair}.$$

The first is kick-out: the interstitial takes the lattice site and the carbon becomes interstitial carbon $C_i$, whose excess concentration is $c$. The second stores the interstitial in a pair containing two carbon atoms.

The rates are $a=kS$ for capture of a free interstitial, $r$ for its return, and $s=k_2S$ for pairing of a $C_i$. The diffusivities are $D_I$ and $D_c$, and $K=k/r$. A prime on a concentration means $\partial/\partial x$.

The assumptions are that little carbon is consumed, that pairs survive the anneal, that the surface holds $i=c=0$, and that the whole dose is eventually released. The first two are relaxed below. Larger carbon clusters, recombination with vacancies, strain and boron clustering are left out.

The quantity to be found is the time integral of the free excess, together with its integral without carbon, $U_0$, and their ratio:

$$U(x)=\int_0^\infty i(x,t)\,dt,\qquad R(x)=\frac{U(x)}{U_0(x)} .$$

## Why the time integral matters for boron

Boron is taken to move by kick-out alone, $I+B_s\rightleftharpoons B_i$. In local equilibrium, with dilute boron and a fixed Fermi level, the mobile concentration is proportional to $IB$, where $B$ is the boron concentration. The flux is minus the gradient of a quantity proportional to $IB$. Requiring the usual diffusivity $D_B^*$ at $I=I^*$ fixes the factor:

$$\frac{\partial B}{\partial t}=\frac{\partial^2}{\partial x^2}(DB),\qquad D=D_B^*\frac{I}{I^*}.$$

For a buried marker that vanishes at the boundaries, two integrations by parts give

$$\frac{d}{dt}\int xB\,dx=0,\qquad \frac{d}{dt}\int x^2B\,dx=2\int DB\,dx .$$

The mean depth is constant, so the variance grows at twice the boron-weighted mean of $D$. If the marker at $x_m$ is, and remains, narrow compared with the distance over which $I$ varies, $D$ may be taken at $x_m$. After time $t$, long enough for the excess to have gone,

$$\Delta\sigma^2=2D_B^*t+2\frac{D_B^*}{I^*}U(x_m).$$

The first term is ordinary diffusion. The second is the transient enhancement, and carbon must lower $U$ to reduce it. A lower peak of $i$ is not sufficient, because the excess might last longer.

## The kinetic model and its time integral

Let $g(t)$ be the release rate per area, with $\int_0^\infty g\,dt=Q$. Then

$$\frac{\partial i}{\partial t}=D_Ii''-ai+rc+g(t)\,\delta(x-x_s),$$

$$\frac{\partial c}{\partial t}=D_cc''+ai-(r+s)c .$$

Pairing acts here only on the excess $C_i$. Permanent pairing of the equilibrium $C_i$ is left out; it would draw $I$ below $I^*$ after the transient and so reduce the ordinary term $2D_B^*t$.

These equations are linear because $S$ is held fixed. Integrate each over all time. The left sides give final minus initial excess, which is zero. With $V=\int_0^\infty c\,dt$,

$$D_IU''-aU+rV=-Q\,\delta(x-x_s),\tag{1}$$

$$D_cV''+aU-(r+s)V=0.\tag{2}$$

The function $g(t)$ has disappeared: only the total dose remains. Slow dissolution of the damage changes the duration of the transient but not $U$, provided that the same dose is released at the same depth. Numerical integration with release times of 1 s and 10 s confirmed this.

Without carbon, (1) is $D_IU_0''=-Q\delta(x-x_s)$. Hence $U_0$ is linear on each side of the source. It vanishes at the surface and must stay bounded at depth, so its slope beyond the source is zero. The slope falls by $Q/D_I$ at the source, so it is $Q/D_I$ above it:

$$U_0(x)=\frac{Q}{D_I}\min(x,x_s).$$

A marker deeper than the source therefore receives the full value $Qx_s/D_I$, whatever its depth, if the anneal is long enough. In a deep crystal the approach is slow: at a late time $t$ a fraction of about $x/\sqrt{\pi D_It}$ is still missing at such a marker. The time integrations reported here use a layer 600 nm deep with a reflecting floor, which gives the same $U_0$ but lets the excess vanish sooner.

## First contribution: capture with return

Set $s=0$ and $D_c=0$, so that carbon captures interstitials, holds them in place and later gives them back. Equation (2) becomes $aU=rV$. The two reaction terms in (1) cancel, leaving the equation for $U_0$. Thus

$$U=U_0,\qquad R=1 .$$

Capture by itself does not reduce the completed transient diffusion.

It does reduce the instantaneous concentration. If exchange is fast, $c=KSi$. Adding the two kinetic equations then gives

$$(1+KS)\frac{\partial i}{\partial t}=D_Ii''+g(t)\,\delta(x-x_s).$$

For sudden release, let $i_0(x,t)$ be the solution without carbon and $\alpha=1/(1+KS)$. The solution with carbon is

$$i(x,t)=\alpha\, i_0(x,\alpha t).$$

Its time derivative carries a factor $\alpha^2$. Multiplication by $1+KS=1/\alpha$ leaves $\alpha$, which matches the factor in $D_Ii''$. The initial free dose is $\alpha Q$, as the partition requires. The peak is lower by $\alpha$ and later by $1/\alpha$, and the two effects cancel in the time integral.

A case with slow return, $KS=6.283$, shows the size of this effect. The computed peak at the marker falls to 0.1368 of its carbon-free value, against $1/(1+KS)=0.1373$, while the ratio of the time integrals is 1.0000. The peak comes 7.05 times later, about 3% less than the predicted 7.28, mainly because the computed release lasts 0.01 s instead of being sudden.

If the anneal stops early, the cancellation is incomplete. Integrating the scaled solution to time $t$ gives the carbon-free integral to the earlier time $\alpha t$. A reversible trap then still holds interstitials, which can cause further diffusion in a later heat treatment if it is hot and long enough to release them.

## Second contribution: transport by interstitial carbon

Keep $s=0$ but let $C_i$ move. Adding (1) and (2) removes the reactions:

$$(D_IU+D_cV)''=-Q\,\delta(x-x_s).$$

The boundary conditions are those of the carbon-free problem, so

$$D_IU+D_cV=Q\min(x,x_s).$$

To find how this sum is shared, let $Z=aU-rV$. Away from the source, (1) and (2) give $U''=Z/D_I$ and $V''=-Z/D_c$, so

$$Z''=\left(\frac{a}{D_I}+\frac{r}{D_c}\right)Z .$$

Since $Z$ vanishes at the surface and must stay bounded at depth, it decays exponentially with distance from the source. Beyond a few decay lengths $Z$ is negligible and $V=KSU$. Therefore

$$R=\frac{1}{1+KS\,D_c/D_I}.$$

Interstitials now also travel to the surface as $C_i$. The same flux is carried with a smaller free concentration. The controlling number is $KSD_c/D_I$, the ratio of carbon-borne to free transport; $KS$ alone is not enough. In the slow-return case this number is 0.6283 when $D_c/D_I=0.1$, which predicts $R=1/1.6283=0.614$. The numerical integration gives 0.6141.

## Third contribution: storage in pairs

With pairing, solve (1) and (2) by a sine transform, $\hat U(q)=\int_0^\infty U\sin(qx)\,dx$. Since $U$ vanishes at the surface and decays at depth, $U''$ transforms to $-q^2\hat U$; the same holds for $V$. Equation (2) gives

$$\hat V=\frac{a\hat U}{r+s+D_cq^2}.$$

Inserting this in (1), the net loss by reaction is

$$a-\frac{ar}{r+s+D_cq^2}=a\,\frac{s+D_cq^2}{r+s+D_cq^2},$$

and hence

$$\hat U=\frac{Q\sin(qx_s)}{D_Iq^2+a\,\dfrac{s+D_cq^2}{r+s+D_cq^2}} .$$

The fraction multiplying $a$ contains the physics. A captured interstitial can return at rate $r$, be paired at rate $s$, or be smoothed out of this spatial mode by carbon diffusion at rate $D_cq^2$. The fraction is the part of the capture that is not given back to the same mode. Without pairing, carbon diffusion does not destroy interstitials: it returns them at other depths or carries them to the surface.

To invert the transform, multiply numerator and denominator by $r+s+D_cq^2$. The denominator becomes

$$D_ID_cq^4+[D_I(r+s)+aD_c]q^2+as=D_ID_c(q^2+\mu_1^2)(q^2+\mu_2^2).$$

Setting $q^2=-\mu^2$ shows that the $\mu_j^2$ are the roots of

$$D_ID_c\mu^4-[D_I(r+s)+aD_c]\mu^2+as=0 .$$

The discriminant is $[D_I(r+s)-aD_c]^2+4D_ID_car>0$. The roots are thus real and distinct, and since their sum and product are positive, both are positive. Take $\mu_1<\mu_2$ and define $m^2=(r+s)/D_c$. Partial fractions give

$$\frac{q^2+m^2}{(q^2+\mu_1^2)(q^2+\mu_2^2)}=\frac{w_1}{q^2+\mu_1^2}+\frac{w_2}{q^2+\mu_2^2},$$

$$w_1=\frac{m^2-\mu_1^2}{\mu_2^2-\mu_1^2},\qquad w_2=1-w_1 .$$

Each term $\sin(qx_s)/(q^2+\mu^2)$ is the transform of the solution of $-G''+\mu^2G=\delta(x-x_s)$ with $G(0)=0$. That solution has the form $A\sinh(\mu x_<)e^{-\mu x_>}$, where $x_<$ and $x_>$ are the smaller and larger of $x$ and $x_s$. Its slope changes at the source by

$$-A\mu[\sinh(\mu x_s)+\cosh(\mu x_s)]e^{-\mu x_s}=-A\mu .$$

This must equal $-1$, so $A=1/\mu$. The result is

$$U(x)=\frac{Q}{D_I}\sum_{j=1}^{2}w_j\,\frac{\sinh(\mu_jx_<)\,e^{-\mu_jx_>}}{\mu_j}.\tag{3}$$

Formula (3) was tested against time integration of the kinetics, and against a direct solution of (1) and (2) in a case where both exponentials matter.

### The protection length

When return is fast, $s\ll r$, and the roots are well separated, the smaller root follows by dropping $\mu^4$:

$$\mu_1^2\simeq\frac{as}{D_Ir+aD_c}=\frac{KSs}{D_I+D_cKS}.$$

The protection length is $\lambda=1/\mu_1$. If carbon-borne transport is also small, $KSD_c\ll D_I$, then $s=k_2S$ gives

$$\lambda\simeq\frac1S\sqrt{\frac{D_Ir}{kk_2}} .$$

The loss rate varies as $S^2$, because one carbon atom captures the interstitial and a second stores it. The length is inversely proportional to the square root of that rate and so varies as $1/S$.

For $w_1\simeq1$ and a marker at or below the source,

$$R\simeq\frac{\lambda}{x_s}\sinh\!\left(\frac{x_s}{\lambda}\right)e^{-x/\lambda}.\tag{4}$$

For little carbon, $\lambda\gg x$, this becomes $R\simeq1-x/\lambda$, and the suppression starts linearly in $S$. For much carbon, $\lambda\ll x_s$, it becomes $R\simeq(\lambda/2x_s)e^{-(x-x_s)/\lambda}$, so a marker well below the source is screened exponentially. At the source itself the exponential is 1, and $R$ falls only as $1/S$.

## Weighing the contributions in an example

The following are round model parameters, not fitted to a material or a temperature: $D_I=10^{-10}$ cm²/s, $D_c=10^{-11}$ cm²/s, $r=10^4$ s⁻¹, $x_s=50$ nm, $x_m=150$ nm, $Q=10^{13}$ cm⁻² and $S=10^{19}$ cm⁻³. The rate constants are set to $k=4\pi\rho D_I=6.283\times10^{-17}$ cm³/s and $k_2=4\pi\rho D_c=6.283\times10^{-18}$ cm³/s, with $\rho=0.5$ nm. The value of $k_2$ is a model choice, not a derived rate: the diffusion-limited formula assumes a long-lived $C_i$, whereas here a $C_i$ moves only about $\sqrt{D_c/r}=0.32$ nm, less than $\rho$, before it returns its interstitial. These values give

$$a=628.3\ \text{s}^{-1},\qquad s=62.83\ \text{s}^{-1},\qquad KS=\frac{a}{r}=0.0628 .$$

The separate effects are:

- **Reversible capture:** the peak after sudden release would fall to $1/1.0628=0.94$, but $R=1$.
- **Carbon-borne transport:** $KSD_c/D_I=0.0063$, so $R=0.994$.
- **Pairing included:** $1/\mu_1=50.64$ nm and $w_1=0.9938$. The second exponential, with length 0.31 nm, is negligible at the marker.

For the last case, (4) multiplied by $w_1$ gives

$$R=0.9938\times\frac{50.64}{50}\times\sinh(0.987)\times e^{-2.962}=0.060 .$$

Time integration of the kinetics gives 0.0602. Pairing therefore dominates here, although a $C_i$ pairs before returning its interstitial with probability only $s/(r+s)=0.0062$. Capture is frequent enough for this small probability to accumulate: the effective loss rate is $628.3\times0.00624=3.9$ s⁻¹.

This ranking belongs to the chosen parameters and should not be carried over to silicon. The transport number can be written $KSD_c/D_I=D_CS/(D_II^*)$, where $D_C=D_cKI^*$ is the equilibrium diffusivity of carbon by kick-out. With the $I^*=10^{12}$ cm⁻³ used below, the model has $D_II^*=100$ cm⁻¹ s⁻¹ and $D_C=6\times10^{-20}$ cm²/s, far less than its boron diffusivity. In silicon carbon diffuses faster than boron. Near 750 °C reported values of $D_C$ are of order $10^{-15}$ cm²/s and $D_II^*$ is of order $10^2$ cm⁻¹ s⁻¹, so the transport number at $S=10^{19}$ cm⁻³ is of order 100. Carbon-borne transport is then a strong effect by itself, the condition $KSD_c\ll D_I$ behind $\lambda\propto1/S$ fails, and the redistribution of the carbon may no longer be negligible.

The suppression depends on position. At the source depth $R=0.43$; over the next 100 nm it is multiplied by $e^{-100/50.64}=0.139$, which gives 0.060 at the marker. Raising $S$ from $10^{18}$ to $10^{19}$ cm⁻³ shortens the protection length from 504 to 51 nm and lowers $R$ at the marker from 0.74 to 0.060. Twofold suppression there needs $2.4\times10^{18}$ cm⁻³, and tenfold suppression $8.1\times10^{18}$ cm⁻³.

### Where the interstitials go

Add (1) and (2) and integrate over depth:

$$D_IU'(0)+D_cV'(0)+s\int_0^\infty V\,dx=Q .$$

The terms are the doses reaching the surface as free interstitials, reaching it as $C_i$, and stored in pairs. From (3), the first share is $\sum_jw_je^{-\mu_jx_s}=0.370$. The pair share is 0.627, leaving 0.002 for $C_i$ at the surface. Storing 63% of the dose lowers $U$ at the marker by 94%. There is no contradiction: the share counts the whole dose, whereas $U(x_m)$ counts the time spent near one depth, which interstitials must cross carbon-rich crystal to reach.

## When the protection weakens

**Pairs dissolve.** Let pairs of excess concentration $p$ break up at rate $\beta$, returning $C_i$ and $C_s$. Then $\partial p/\partial t=sc-\beta p$. If the anneal continues until no excess pairs remain, integration gives $sV=\beta\int_0^\infty p\,dt$. Pairing and breakup cancel in the integrated equation for $C_i$, and the transport result returns. With $\beta=0.05$ s⁻¹ and a completed anneal, the computed $R$ is 0.9938; it is close to 1 only because $KSD_c/D_I$ is small in this example. Strong suppression by pairing thus requires an anneal that ends before most of the stored interstitials have escaped for good. Recapture can delay this escape beyond the lifetime of a single pair. The model does not show that simple carbon pairs are stable enough at the temperatures of a real boron anneal. If larger clusters are the lasting store, the dependence on $S$ may differ.

**Carbon is consumed.** Each pair uses two substitutional carbon atoms. In the linear solution, pairing consumes an amount $2sV$ of carbon, with $V\simeq KSU$. At the source depth $U=0.4335\times5.0\times10^{17}=2.17\times10^{17}$ s cm⁻³, so

$$2s\,KS\,U=2\times62.83\times0.0628\times2.17\times10^{17}\simeq1.7\times10^{18}\ \text{cm}^{-3},$$

or 17% of the carbon. This estimate leaves out the carbon carried away from the source plane as $C_i$, a further loss confined to about a nanometre around a sharp source. In the linear solution its height at the source plane is about $Qa/(2D_I\mu_2)\simeq1\times10^{18}$ cm⁻³, another 10% of the carbon; in the nonlinear kinetics reduced capture in the depleted zone smooths most of it out. When consumption is included in the kinetics, the lowest remaining fraction is about 0.83 and $R$ rises from 0.0602 to 0.0656. At ten times the dose the linear estimate would exceed the available carbon. The full kinetics then gives $R=0.123$, with 0.305 of the carbon left at the most depleted depth. The linear theory requires the total carbon loss to be small compared with $S$ everywhere. The condition $2sV\ll S$ is therefore necessary, but it does not cover the local loss at a sharp source.

## The effect on the boron profile

Take $D_B^*=10^{-17}$ cm²/s and $I^*=10^{12}$ cm⁻³. Without carbon, $U_0/I^*=5\times10^5$ s: the transient broadens the marker as much as that duration of equilibrium diffusion. The added variance is

$$2\times10^{-17}\times5\times10^5=10^{-11}\ \text{cm}^2=1000\ \text{nm}^2 .$$

With carbon and its consumption included, the prediction is $1000\times0.0656=65.6$ nm². Direct integration of the boron equation, for a marker with initial standard deviation 5 nm and without the ordinary term $2D_B^*t$, gives 998.6 and 66.4 nm². The narrow-marker formula is therefore accurate to about 1% here.

The corresponding diffusion lengths, defined as the square root of the added variance, are 31.6 and 8.1 nm. A fifteenfold reduction in variance is a fourfold reduction in length, so a suppression factor must state which of the two it describes. The remaining values are in the numerical output.

## Calculated quantities

```
D_I = 1.0e-10 cm^2/s, D_c = 1.0e-11 cm^2/s
capture radii = 0.5 nm, return rate r = 1.0e+04 1/s
k = 6.283e-17, k2 = 6.283e-18 cm^3/s
source depth = 50 nm, marker depth = 150 nm
dose Q = 1.0e+13 cm^-2
carbon S = 1.0e+19 cm^-3
D_B* = 1.0e-17 cm^2/s, I* = 1.0e+12 cm^-3
capture rate a = 628.3 1/s, pairing rate s = 62.83 1/s
K*S = 0.06283, s/(r+s) = 0.00624
1/mu1 = 50.64 nm, 1/mu2 = 0.3143 nm
weights w1 = 0.99383, w2 = 0.00617
simple protection length = 50.49 nm
U without carbon at marker = 5.000e+17 s cm^-3
U0/I* = 5.000e+05 s
R at source depth = 0.4335
R at marker: formula 0.0602, kinetics 0.0602
share in pairs = 0.6274
share to surface as I = 0.3703
share to surface as Ci = 0.0023
S = 1e+18 cm^-3: length 503.6 nm, R(marker) 0.7432
S = 2e+18 cm^-3: length 252.0 nm, R(marker) 0.5543
S = 5e+18 cm^-3: length 101.0 nm, R(marker) 0.2350
S = 1e+19 cm^-3: length 50.6 nm, R(marker) 0.0602
S = 2e+19 cm^-3: length 25.5 nm, R(marker) 0.0049
S for R = 0.5: 2.35e+18 cm^-3
S for R = 0.1: 8.10e+18 cm^-3
reversible-trap case: r = 100 1/s, K*S = 6.283
immobile trap: U ratio = 1.0000
immobile trap: peak ratio = 0.1368, 1/(1+KS) = 0.1373
immobile trap: peak-time ratio = 7.05
mobile trap: U ratio = 0.6141
pair breakup 0.05 1/s, completed: R = 0.9938
Q = 1e+12 cm^-2: R = 0.0607, lowest carbon left = 0.981
Q = 1e+13 cm^-2: R = 0.0656, lowest carbon left = 0.836
Q = 1e+14 cm^-2: R = 0.1231, lowest carbon left = 0.305
initial marker standard deviation = 5.0 nm
boron variance gain, no carbon = 998.6 nm^2
boron variance gain, carbon = 66.4 nm^2
2(D_B*/I*)U: no carbon 1000.0, carbon 65.6 nm^2
root of gain: no carbon 31.6, carbon 8.1 nm
```
